\section{Impact-ionisation switching in a two-cell germanium p-i-n model}

An impact-ionisation MOS switch (I-MOS) is a reverse-biased p-i-n structure whose gate covers part of the intrinsic region. The model below treats the ungated part, of length $L$, as the place where carriers multiply. Two cells with finite gain reproduce its breakdown, its swing and its smallest breakdown voltage.

\subsection*{Premises and conventions}

The voltage $V>0$ is the total potential drop across the ungated length, built-in potential included, and the field magnitude $F=V/L$ is uniform. Electrons drift towards $+x$ and holes towards $-x$. Both ionise with the same coefficient, which is the mean number of pairs created per carrier and unit path and depends on the local field:
\begin{equation}
\alpha(F)=a\,e^{-b/F},\qquad u\equiv\alpha L .
\label{eq:alpha}
\end{equation}
The state is steady and recombination is left out. A seed current $I_0$ of electrons, independent of voltage, enters at $x=0$, and no holes enter at $x=L$. The output current is $I=MI_0$.

The gate voltage $V_G$ shifts the drop by $dV=\eta\,dV_G$ with constant $\eta>0$, so that $dF/dV_G=\eta/L$. The swing is the gate voltage per decade of current,
\begin{equation}
S_G=\frac{\ln 10}{d\ln I/dV_G}.
\label{eq:swingdef}
\end{equation}

The numerical example is a model germanium device with assumed parameters $a=$ 4 × 10⁵ cm$^{-1}$, $b=$ 8 × 10⁵ V/cm and $\eta=$ 0.5. Its ungated length is 100 nm and its temperature is 300 K. The voltages and swings computed from these parameters belong to the model.

\subsection*{One cell}

Let a cell of length $d$ receive an electron current $n_{\rm in}$ from the left and a hole current $p_{\rm in}$ from the right, both counted as positive contributions to the total current $J$. Since $J$ is the same at every $x$, the pairs created in the cell contribute $G=\alpha d\,J$. At the right edge the electron current is $n_{\rm in}+G$ and the hole current is $p_{\rm in}$, hence $J=n_{\rm in}+p_{\rm in}+G$. Eliminating $J$ gives
\begin{equation}
G=k\,(n_{\rm in}+p_{\rm in}),\qquad k=\frac{\alpha d}{1-\alpha d},\qquad \alpha d<1 .
\label{eq:cell}
\end{equation}
The gain $k$ contains the ionisation by secondary carriers inside the cell.

A single cell with $d=L$ has $M=1+k=1/(1-u)$. Its divergence then sits in $k$ itself. With two cells the divergence comes from feedback between cells whose gains stay finite.

\subsection*{Two cells in closed form}

Take $d=L/2$. Let $n_1$ be the electron current passing from the first cell to the second, and $p_1$ the hole current passing back. With $n_0=I_0$ entering from the left and no holes from the right,
\begin{equation}
n_1=(1+k)n_0+k\,p_1,\qquad p_1=k\,n_1 .
\label{eq:two}
\end{equation}
In matrix form,
\begin{equation}
\begin{pmatrix}1&-k\\-k&1\end{pmatrix}
\begin{pmatrix}n_1\\p_1\end{pmatrix}
=\begin{pmatrix}(1+k)n_0\\0\end{pmatrix}.
\label{eq:matrix}
\end{equation}
The determinant is $1-k^2$, where $k^2$ is the gain of one round trip. For $k<1$ the solution is $n_1=n_0/(1-k)$ and $p_1=k\,n_0/(1-k)$. The electron current leaving the second cell is $(1+k)n_1$, so
\begin{equation}
M=\frac{1+k}{1-k}.
\label{eq:M2}
\end{equation}
Breakdown is the point $k=1$, at which each carrier entering a cell leads to one pair there on average, ionisation by secondaries included. Inserting $k=(u/2)/(1-u/2)$ yields
\begin{equation}
M=\frac{1}{1-u}=\frac{1}{1-\alpha L},\qquad u<1,
\label{eq:M}
\end{equation}
and $k=1$ is the same condition as $\alpha L=1$.

\subsection*{Comparison with the continuous region}

In the continuous region $dJ_n/dx=\alpha(J_n+J_p)=\alpha J$. Integration from $0$ to $L$ with $J_n(0)=I_0$ and $J_n(L)=J$ gives $J=I_0+\alpha LJ$, which is Eq.~\eqref{eq:M} again. The two-cell result therefore agrees with the continuous one for every $u<1$.

The same holds for $N$ cells. The currents entering a cell sum to $J-G$, so $G=k(J-G)$, and each cell adds $kJ/(1+k)$. Summing over the cells,
\begin{equation}
M=\frac{1+k}{1-(N-1)k}.
\label{eq:MN}
\end{equation}
With $k=(u/N)/(1-u/N)$ this reduces to $1/(1-u)$ for each $N$.

If the secondary ionisation inside a cell is dropped, so that $k=u/N$, Eq.~\eqref{eq:MN} diverges at $u=N/(N-1)$ instead of $u=1$. For $N=2$ the condition becomes $\alpha L=2$. The correct condition returns as $N\to\infty$.

\subsection*{Swing}

Differentiating Eq.~\eqref{eq:M2} with respect to the cell gain gives $d\ln M/dk=2/(1-k^2)$. With $k=u/(2-u)$ one has $dk/du=2/(2-u)^2$ and $1-k^2=4(1-u)/(2-u)^2$, hence $d\ln M/du=1/(1-u)=M$. From Eq.~\eqref{eq:alpha}, $du/dF=u\,b/F^2$. The chain rule then gives
\begin{equation}
\frac{d\ln I}{dV_G}=M\,\alpha L\,\frac{b}{F^2}\,\frac{dF}{dV_G}.
\label{eq:slope}
\end{equation}
It diverges as $u\to1$, because $M$ diverges while the other factors stay finite and positive. Since $M\alpha L=M-1$, the swing is
\begin{equation}
S_G=\frac{\ln 10\;V^2}{\eta\,bL\,(M-1)},\qquad
V=\frac{bL}{\ln\!\left[aL\,M/(M-1)\right]} .
\label{eq:S}
\end{equation}
The second relation is Eq.~\eqref{eq:alpha} solved for $V$ with $u=1-1/M$.

The table follows one device towards breakdown. The columns $k$ and $n_1/n_0$ belong to the two-cell solution, with $k=(M-1)/(M+1)$.

\begin{center}
\begin{tabular}{ccccc}
\hline
$M$ & $k$ & $n_1/n_0$ & $V$ (V) & $S_G$ (V/decade)\\
\hline
2 & 0.333 & 1.500 & 3.847 & 8.52\\
10 & 0.818 & 5.500 & 5.363 & 1.84\\
100 & 0.980 & 50.50 & 5.729 & 0.191\\
1000 & 0.998 & 500.5 & 5.767 & 0.0192\\
\hline
\end{tabular}
\end{center}

A current proportional to $\exp(qV_G/k_BT)$ has the swing $\ln10\,k_BT/q$, which is 59.5 mV/decade at the stated temperature. The last row of the table lies below this value and the row before it lies above.

\subsection*{Width of the steep interval}

Let $y=\ln(aL)>0$ and $w=-\ln u=\ln[M/(M-1)]$. Then $V=bL/(y+w)$, and breakdown, $w=0$, occurs at
\begin{equation}
V_{\rm BD}=\frac{bL}{\ln(aL)},\qquad aL>1 .
\label{eq:VBD}
\end{equation}
Substituting $M-1=1/(e^w-1)$ in Eq.~\eqref{eq:S} and using $V_{\rm BD}-V=bL\,w/[y(y+w)]$ gives
\begin{equation}
S_G=\ln10\;\frac{V_{\rm BD}-V}{\eta}\;
\frac{e^w-1}{w\,(1+w/y)} .
\label{eq:window}
\end{equation}
The last factor tends to 1 as $w\to0$. The quantity $(V_{\rm BD}-V)/\eta$ is the gate voltage still missing to breakdown. In this limit, $S_G$ is smaller than $\ln10\,k_BT/q$ when the missing gate voltage is smaller than $k_BT/q$, and neither $a$, $b$ nor $\eta$ enters the criterion.

Away from the limit, the sign of $dS_G/dw$ is that of $h(w)=e^w(y+w-2)+2$. Here $h(0)=y>0$ and $h'(w)=e^w(y+w-1)$, which is non-negative for $y\ge1$. For $aL\ge e$ the swing therefore falls steadily as $M$ rises, and it crosses the thermal value once.

The example has $aL=$ 4.00, which satisfies this condition. The crossing lies at $M=$ 322, with 25.9 mV of gate voltage missing to breakdown. This agrees with $k_BT/q=$ 25.9 mV to within one per cent.

The point swing has to be distinguished from an average. Between the first and last rows of the table the gate voltage changes by 3.84 V, and the average swing is 1.42 V/decade. This average is above the thermal value, although the swing at the last point is below it.

\subsection*{Minimum breakdown voltage}

With $y=\ln(aL)$, Eq.~\eqref{eq:VBD} reads $V_{\rm BD}=(b/a)\,e^y/y$. The inequality $e^{y-1}\ge y$, with equality at $y=1$, gives
\begin{equation}
V_{\rm BD}\ge V_{\min}=\frac{e\,b}{a},\qquad
L_{\min}=\frac{e}{a},\qquad F_{\min}=b .
\label{eq:min}
\end{equation}
Here $F_{\min}$ is the breakdown field at the length $L_{\min}$.

The same bound follows at fixed voltage. The product $\alpha L=aL\,e^{-bL/V}$ is largest at $L=V/b$, where it equals $aV/(eb)$. It can reach 1 if and only if $V\ge eb/a$. A shorter region reduces the path available for ionisation, and a longer one reduces the field. The minimum is the balance of these two effects.

For the model parameters, $L_{\min}=$ 68.0 nm and $V_{\min}=$ 5.44 V. The device in the table has $V_{\rm BD}=$ 5.771 V because its length exceeds $L_{\min}$. In terms of $s=L/L_{\min}$,
\begin{equation}
\frac{V_{\rm BD}}{V_{\min}}=\frac{s}{1+\ln s},\qquad s>\frac1e .
\label{eq:scaled}
\end{equation}
Doubling the optimum length multiplies the breakdown voltage by 1.18, and halving it multiplies the voltage by 1.63. A length error by a factor of two thus costs more voltage on the short side.

A limited supply fixes an interval of usable lengths. If the drop $V$ can be raised to 6 V, the condition $\alpha L\ge1$ becomes $\ln(aL)\ge bL/V$. The difference of the two sides is concave in $L$ and positive at its maximum $L=V/b$, so it has two zeros. They lie at 46.4 nm and 113 nm, and breakdown is within reach for lengths between them.

The two-cell model also shows what the feedback inside each cell contributes. With the truncated gain $k=u/2$, breakdown would require $\alpha L=2$, so that $V_{\rm BD}=bL/\ln(aL/2)$. Its minimum is $2eb/a$, or 10.9 V for these parameters. The full cell gain of Eq.~\eqref{eq:cell} removes this factor of two.

\subsection*{Energy condition on the parameters}

A pair created at $x$ gains the energy $qF(L-x)$ through its electron and $qFx$ through its hole, together $qV$. At breakdown each pair produces one further pair on average. If the field supplies at least the band gap $E_g$ for each new pair, then $qV_{\rm BD}\ge E_g$. Applied at the minimum, this requires
\begin{equation}
\frac{e\,b}{a}\ge\frac{E_g}{q}.
\label{eq:energy}
\end{equation}
The compiled fundamental gap of germanium at 300 K is 0.66 eV (Wing 2021). The model value of $V_{\min}$ satisfies the condition.

The same gap sets a shortest run. A carrier that starts at rest in the field $b$ must travel at least $E_g/(qb)=$ 8.25 nm to gain the gap energy. This is the fraction 0.121 of $L_{\min}$. The premise that $\alpha$ depends on the local field assigns the same ionisation coefficient to this initial run as to the rest of the path. The minimum in Eq.~\eqref{eq:min} holds under that premise, together with equal coefficients and a uniform field.